# Logarithmic exposure slope at an edge in electron-beam lithography: a numerical check

```python
# Result under test: at a straight pattern edge written by an electron beam,
#   S = -d ln E/dx = 2 / [sqrt(pi) * alpha * (1 + 2*eta*rho)]
# E     : exposure relative to the interior of an unlimited pad
# x     : distance outward from the design edge (nm)
# alpha : forward range, beta : backscatter range, kernels exp(-r^2/range^2)
# eta   : backscattered / forward deposited energy
# rho   : pattern coverage averaged with the backscatter kernel
import numpy as np
from scipy.constants import elementary_charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc

alpha, beta, eta = 10.0, 30000.0, 0.6      # nm, nm, dimensionless
width, pitch = 100.0, 200.0                # nm
ROOT_PI = np.sqrt(np.pi)
two_ranges = [(1.0, alpha), (eta, beta)]


def slope_formula(rho, forward=alpha, ratio=eta):
    return 2 / (ROOT_PI * forward * (1 + 2 * ratio * rho))


def half_plane_radial(x, s):
    """Half-plane exposure from the two-dimensional kernel, circle by circle."""
    u = x / s

    def ring(t):
        inside = np.arccos(np.clip(u / t, -1, 1)) / np.pi
        return 2 * t * np.exp(-t * t) * inside

    cut = abs(u)
    total = quad(ring, cut, 8, epsabs=1e-11, epsrel=1e-11, limit=200)[0]
    if cut > 0:
        total += quad(ring, 0, cut, epsabs=1e-11, epsrel=1e-11)[0]
    return total


def line_edges(w, p, first, last):
    """Lines numbered first..last; line 0 has its right edge at x = 0."""
    right = p * np.arange(first, last + 1)
    return right - w, right


def exposure(x, edges, terms):
    left, right = edges
    total = 0.0
    for weight, s in terms:
        total += weight * 0.5 * np.sum(erf((right - x) / s)
                                       - erf((left - x) / s))
    return total / sum(weight for weight, s in terms)


def log_slope(profile, x=0.0, h=0.01):
    return (np.log(profile(x - h)) - np.log(profile(x + h))) / (2 * h)


def wide_grating(w, p):
    count = int(6 * beta / p)
    return line_edges(w, p, -count, count)


# Half-plane profile from the two-dimensional definition
for u in (-1.3, -0.4, 0.0, 0.6, 1.7):
    assert abs(half_plane_radial(u * alpha, alpha) - erfc(u) / 2) < 1e-7


# Pad edge, both ranges, directly from the two-dimensional kernel
def pad_profile(x):
    return (half_plane_radial(x, alpha)
            + eta * half_plane_radial(x, beta)) / (1 + eta)


pad_slope = log_slope(pad_profile, h=0.2)
pad_full = 2 * (1 / alpha + eta / beta) / (ROOT_PI * (1 + eta))
# finite-difference error is of order (h/alpha)^2 / 3
assert abs(pad_slope / pad_full - 1) < 5e-4

# Gratings: explicit sum over every line against the local-density formula
density_rows = []
absolute_slopes = []
for w, p in ((40.0, 200.0), (100.0, 200.0), (160.0, 200.0), (500.0, 1000.0)):
    edges = wide_grating(w, p)
    profile = lambda x: exposure(x, edges, two_ranges)
    found = log_slope(profile)
    assert abs(found / slope_formula(w / p) - 1) < 3e-6
    background = exposure(0.0, edges, [(1.0, beta)])
    assert abs(background - w / p) < 1e-9
    absolute_slopes.append((profile(-0.01) - profile(0.01)) / 0.02)
    density_rows.append((w, p, w / p, found, slope_formula(w / p)))
assert np.ptp(absolute_slopes) / np.mean(absolute_slopes) < 1e-6

# Main example
grating = wide_grating(width, pitch)
main_profile = lambda x: exposure(x, grating, two_ranges)
rho = width / pitch
S = slope_formula(rho)
edge_exposure = main_profile(0.0)
assert abs(edge_exposure - (0.5 + eta * rho) / (1 + eta)) < 1e-9

# The logarithmic slope still rises outward, at the rate S^2
rise = (log_slope(main_profile, 0.1) - log_slope(main_profile, -0.1)) / 0.2
assert abs(rise / S**2 - 1) < 1e-3

# Single long line, and outermost edge of a large array
single = line_edges(width, pitch, 0, 0)
single_slope = log_slope(lambda x: exposure(x, single, two_ranges))
single_rho = width / (ROOT_PI * beta)
assert abs(single_slope / slope_formula(single_rho) - 1) < 1e-5
border = line_edges(width, pitch, -int(6 * beta / pitch), 0)
border_slope = log_slope(lambda x: exposure(x, border, two_ranges))
# local density at the border is rho/2 up to terms of order pitch/beta
assert abs(border_slope / slope_formula(rho / 2) - 1) < 2e-3

# Dose setting and edge shift at a fixed exposure threshold
pad_threshold_dose = 250.0                 # uC/cm2, clears a large pad
dose = pad_threshold_dose / edge_exposure
dose_error = 0.05
edge_shift = brentq(lambda x: dose * (1 + dose_error) * main_profile(x)
                    - pad_threshold_dose, -3, 3)
shift_formula = dose_error / ((1 + dose_error) * S)
# omitted cubic term is of relative order shift^2 / (3 alpha^2)
assert abs(edge_shift / shift_formula - 1) < 3e-3

# Narrow equal lines and spaces
narrow_rows = []
order = np.arange(1, 30)
for multiple in (1.0, 1.5, 2.0, 3.0):
    w = multiple * alpha
    edges = wide_grating(w, 2 * w)
    found = log_slope(lambda x: exposure(x, edges, two_ranges))
    factor = 1 + 2 * np.sum((-1.0)**order * np.exp(-(order * multiple)**2))
    assert abs(found / slope_formula(0.5) / factor - 1) < 1e-5
    narrow_rows.append((w, found, found / slope_formula(0.5)))

# Neglected mid-range scattering
mid_ratio, mid_range = 0.1, 300.0          # dimensionless, nm
three_ranges = two_ranges + [(mid_ratio, mid_range)]
mid_slope = log_slope(lambda x: exposure(x, grating, three_ranges))
assert abs(mid_slope / slope_formula(rho, ratio=eta + mid_ratio) - 1) < 1e-5

# Neglected extra blur exp(-r^2/extra^2), by numerical convolution
extra_blur = 5.0                           # nm
nodes, weights = np.polynomial.hermite.hermgauss(40)


def blurred(x):
    values = [main_profile(x - extra_blur * t) for t in nodes]
    return np.dot(weights, values) / ROOT_PI


blur_slope = log_slope(blurred)
blur_range = np.hypot(alpha, extra_blur)
assert abs(blur_slope / slope_formula(rho, forward=blur_range) - 1) < 1e-5

# Shot noise of arrival: local edge noise 1/(2 sqrt(n)) if each electron
# deposits its energy over the full range alpha. Beam blur and small-angle
# deflection displace whole electrons and raise it to alpha/(2 alpha1 sqrt(n)),
# with alpha1 the deposit range of one electron. Sampled for alpha1 = alpha:
# scatter of the exposure at the design edge, divided by the mean slope
rng = np.random.default_rng(7)
test_density, trials = 0.5, 4000           # electrons per nm2, samples
reach = 4 * alpha
samples = np.empty(trials)
for k in range(trials):
    number = rng.poisson(test_density * 2 * reach**2)
    px = rng.uniform(-reach, 0, number)
    py = rng.uniform(-reach, reach, number)
    samples[k] = np.sum(np.exp(-(px**2 + py**2) / alpha**2))
samples /= np.pi * alpha**2
forward_slope = (half_plane_radial(-0.2, alpha)
                 - half_plane_radial(0.2, alpha)) / 0.4
sampled_noise = samples.std(ddof=1) / (test_density * forward_slope)
noise_formula = 1 / (2 * np.sqrt(test_density))
# statistical error of a standard deviation from 4000 samples is about 1 %
assert abs(sampled_noise / noise_formula - 1) < 0.05
electrons = dose * 1e-6 / elementary_charge / 1e14
edge_noise = 1 / (2 * np.sqrt(electrons))

print(f"forward range alpha = {alpha:.0f} nm")
print(f"backscatter range beta = {beta / 1000:.0f} um")
print(f"energy ratio eta = {eta:.1f}")
print(f"line width = {width:.0f} nm, pitch = {pitch:.0f} nm")
print(f"pattern density rho = {rho:.2f}")
print(f"edge exposure E(0) = {edge_exposure:.4f} of pad interior")
print(f"absolute edge slope = {absolute_slopes[1]:.5f} per nm")
print(f"logarithmic slope S, formula = {S:.5f} per nm")
print(f"S in other unit = {S * 1000:.2f} per um")
print(f"S at zero density = {slope_formula(0):.5f} per nm")
print(f"S at full density = {slope_formula(1):.5f} per nm")
for w, p, r, found, formula in density_rows:
    print(f"width {w:.0f} nm, pitch {p:.0f} nm, rho {r:.2f}: "
          f"sum {found:.5f}, formula {formula:.5f} per nm")
print(f"rate of rise dS/dx at edge = {rise:.5f} per nm2")
print(f"single line: rho = {single_rho:.5f}, S = {single_slope:.5f} per nm")
print(f"array border: S = {border_slope:.5f} per nm")
print(f"array border / array centre = {border_slope / S:.4f}")
print(f"pad edge with density gradient: S = {pad_full:.5f} per nm")
print(f"pad edge gradient correction = {100 * eta * alpha / beta:.3f} %")
print(f"pad threshold dose = {pad_threshold_dose:.0f} uC/cm2")
print(f"dose for edge on design = {dose:.1f} uC/cm2")
print(f"dose error = {100 * dose_error:.0f} %")
print(f"edge shift, root = {edge_shift:.4f} nm")
print(f"edge shift, formula = {shift_formula:.4f} nm")
print(f"line width change = {2 * edge_shift:.3f} nm")
for w, found, factor in narrow_rows:
    print(f"equal lines and spaces {w:.0f} nm: S = {found:.5f} per nm, "
          f"ratio to formula {factor:.4f}")
print(f"mid-range trial: ratio {mid_ratio:.1f}, range {mid_range:.0f} nm")
print(f"S with mid-range term = {mid_slope:.5f} per nm")
print(f"change by mid-range term = {100 * (mid_slope / S - 1):.1f} %")
print(f"extra blur trial = {extra_blur:.0f} nm")
print(f"combined forward range = {blur_range:.2f} nm")
print(f"S with extra blur = {blur_slope:.5f} per nm")
print(f"change by extra blur = {100 * (blur_slope / S - 1):.1f} %")
print(f"incident electrons = {electrons:.2f} per nm2")
print(f"local edge noise from arrival, deposit range alpha = {edge_noise:.4f} nm")
print(f"noise test: sampled {sampled_noise:.3f} nm, "
      f"formula {noise_formula:.3f} nm")
print("finished without a failed check")
```

It prints:

```
forward range alpha = 10 nm
backscatter range beta = 30 um
energy ratio eta = 0.6
line width = 100 nm, pitch = 200 nm
pattern density rho = 0.50
edge exposure E(0) = 0.5000 of pad interior
absolute edge slope = 0.03526 per nm
logarithmic slope S, formula = 0.07052 per nm
S in other unit = 70.52 per um
S at zero density = 0.11284 per nm
S at full density = 0.05129 per nm
width 40 nm, pitch 200 nm, rho 0.20: sum 0.09100, formula 0.09100 per nm
width 100 nm, pitch 200 nm, rho 0.50: sum 0.07052, formula 0.07052 per nm
width 160 nm, pitch 200 nm, rho 0.80: sum 0.05757, formula 0.05757 per nm
width 500 nm, pitch 1000 nm, rho 0.50: sum 0.07052, formula 0.07052 per nm
rate of rise dS/dx at edge = 0.00497 per nm2
single line: rho = 0.00188, S = 0.11258 per nm
array border: S = 0.08677 per nm
array border / array centre = 1.2304
pad edge with density gradient: S = 0.07054 per nm
pad edge gradient correction = 0.020 %
pad threshold dose = 250 uC/cm2
dose for edge on design = 500.0 uC/cm2
dose error = 5 %
edge shift, root = 0.6762 nm
edge shift, formula = 0.6752 nm
line width change = 1.352 nm
equal lines and spaces 10 nm: S = 0.02120 per nm, ratio to formula 0.3006
equal lines and spaces 15 nm: S = 0.05567 per nm, ratio to formula 0.7894
equal lines and spaces 20 nm: S = 0.06794 per nm, ratio to formula 0.9634
equal lines and spaces 30 nm: S = 0.07051 per nm, ratio to formula 0.9998
mid-range trial: ratio 0.1, range 300 nm
S with mid-range term = 0.06638 per nm
change by mid-range term = -5.9 %
extra blur trial = 5 nm
combined forward range = 11.18 nm
S with extra blur = 0.06308 per nm
change by extra blur = -10.6 %
incident electrons = 31.21 per nm2
local edge noise from arrival, deposit range alpha = 0.0895 nm
noise test: sampled 0.716 nm, formula 0.707 nm
finished without a failed check
```
